# The order of 3P1 and 3P0 in p⁴ atoms

## Problem

The ground configuration of O, S, Se and Te ends in an open $p^4$ shell. In tellurium the levels $^3P_1$ and $^3P_0$ lie near 4750 and 4710 cm$^{-1}$ above $^3P_2$. These two rounded values are data of the exercise.

Describe the shell by two energies. The spin-orbit parameter $\zeta>0$ multiplies $\mathbf l\cdot\mathbf s$ for each electron, with $\mathbf l$ and $\mathbf s$ in units of $\hbar$. The repulsion parameter is $F_2=F^2/25$, where

$$F^2=\frac{e^2}{4\pi\varepsilon_0}\int_0^\infty\!\!\int_0^\infty \rho(r)\rho(r')\,\frac{r_<^2}{r_>^3}\,dr\,dr'$$

and $\rho$ is the normalised radial density of the $p$ shell. Computed values, in cm$^{-1}$, are:

| Atom | $\zeta$ | $F_2$ |
|---|---:|---:|
| O | 195.3 | 2817.6 |
| S | 453.1 | 1860.9 |
| Se | 2029.8 | 1732.1 |
| Te | 4287.7 | 1532.5 |

They come from a radial Dirac–Kohn–Sham calculation with exchange-only local density approximation, a point nucleus and an average over the states of $p^4$. The Breit interaction and configuration interaction are left out. The numerical error of the tabulated values is a few tenths of a cm$^{-1}$. Since $\mathbf l\cdot\mathbf s$ is $1/2$ for $p_{3/2}$ and $-1$ for $p_{1/2}$, $\zeta=\tfrac23(\varepsilon_{3/2}-\varepsilon_{1/2})$.

1. Set up the energy matrices for $J=0,1,2$.
2. Diagonalise them for the four atoms.
3. Find when $^3P_0$ lies below $^3P_1$, and the cause.
4. Determine $\zeta$ and $F_2$ of tellurium from its two given levels, and predict $^1D_2$ and $^1S_0$.
5. Compare the two descriptions of tellurium.

## Hints

**For 1.** Treat $p^4$ as two holes in a full shell. The spin-orbit matrix can be found from its trace and determinant, because its eigenvalues are known in the basis of $p_{1/2}$ and $p_{3/2}$.

**For 3.** Count the states with $J=1$. Then insert the energy of $^3P_1$ into the secular polynomial for $J=0$ and look at its sign.

**For 4.** Express all three lowest energies through $\zeta$ and the two measured intervals before using the secular equations.

## Solution

### 1. The matrices

**Holes.** Write the spin-orbit operator as $\sum_{pq}h_{pq}a_p^\dagger a_q$. Anticommutation gives

$$\sum_{pq}h_{pq}a_p^\dagger a_q=\sum_p h_{pp}-\sum_{pq}h_{pq}a_q a_p^\dagger .$$

The trace of $\mathbf l\cdot\mathbf s$ over the shell is $4\cdot\tfrac12-2\cdot1=0$. Since $a_q$ creates a hole, the hole matrix is $-h^T=-h^*$. Labelling holes by time-reversed orbitals turns $h^*$ into $h$, because $\mathbf l$ and $\mathbf s$ both change sign. Two holes therefore behave like two electrons with $\zeta$ replaced by $-\zeta$.

The repulsion is quadratic in the charge and keeps its sign. Reordering its operators adds a constant and the interaction of each hole with a full, spherical shell. These shift all $p^4$ states equally.

**Repulsion.** In the multipole expansion of $1/|\mathbf r-\mathbf r'|$, products of two $p$ orbitals contain only the orders $k=0$ and $k=2$. With one radial function for the whole shell, the $k=0$ part is common to all terms. For $k=2$ use real orbitals $p_i=\sqrt{3/4\pi}\,n_i$, with $\mathbf n$ the unit vector, and

$$P_2(\mathbf n\cdot\mathbf n')=\tfrac32\sum_{ab}\left(n_an_b-\tfrac13\delta_{ab}\right)\left(n'_an'_b-\tfrac13\delta_{ab}\right).$$

The spherical average of $n_in_jn_an_b$ is $(\delta_{ij}\delta_{ab}+\delta_{ia}\delta_{jb}+\delta_{ib}\delta_{ja})/15$. The product $p_ip_j$ therefore has the quadrupole tensor

$$Q^{ij}_{ab}=\tfrac15(\delta_{ia}\delta_{jb}+\delta_{ib}\delta_{ja})-\tfrac2{15}\delta_{ij}\delta_{ab}.$$

Thus $Q^{xx}=\mathrm{diag}(4,-2,-2)/15$, $Q^{yy}=\mathrm{diag}(-2,4,-2)/15$, and $Q^{xy}$ has two entries $1/5$. Multiplying the contractions by $\tfrac32F^2$ gives

$$J_{xx}=\tfrac32\cdot\tfrac{24}{225}F^2=4F_2,\quad J_{xy}=-\tfrac32\cdot\tfrac{12}{225}F^2=-2F_2,\quad K_{xy}=\tfrac32\cdot\tfrac2{25}F^2=3F_2 .$$

The triplet $P$ has an antisymmetric orbital part such as $(xy-yx)/\sqrt2$. A member of $^1D$ is $(xy+yx)/\sqrt2$, and $^1S$ is $(xx+yy+zz)/\sqrt3$. Their energies are

$$^3P:\ J_{xy}-K_{xy}=-5F_2,\quad {}^1D:\ J_{xy}+K_{xy}=F_2,\quad {}^1S:\ J_{xx}+2K_{xy}=10F_2 .$$

Counted from $^3P$, the terms lie at $0$, $6F_2$ and $15F_2$.

**Spin-orbit coupling.** For two particles let $W=\sum_i\mathbf l_i\cdot\mathbf s_i$. Within $^3P$, $W=A\,\mathbf L\cdot\mathbf S$. In the state with $M_L=M_S=1$, the orbitals have $m_l=1,0$ and both spins are up, so $W=\tfrac12$ and $A=\tfrac12$. With $\mathbf L\cdot\mathbf S=[J(J+1)-4]/2$, the diagonal values are $\tfrac12,-\tfrac12,-1$ for $J=2,1,0$. The singlets have zero diagonal elements, because $W$ is a vector in spin space and has no matrix element between two states of total spin zero.

In the $j$ basis, two equivalent $p_{3/2}$ particles give $J=0,2$ with $W=1$. The pair $p_{3/2}p_{1/2}$ gives $J=1,2$ with $W=-\tfrac12$, and $p_{1/2}^2$ gives $J=0$ with $W=-2$. There is one $J=1$ level. The determinants fix the off-diagonal elements $b_J$:

$$J=0:\ -b_0^2=1\cdot(-2),\quad b_0^2=2;\qquad J=2:\ -b_2^2=1\cdot(-\tfrac12),\quad b_2^2=\tfrac12 .$$

The traces, $-1$ and $\tfrac12$, agree with the diagonal elements above. Multiplying $W$ by $-\zeta$ for holes and adding the repulsion gives

$$H_2=\begin{pmatrix}-\zeta/2&\zeta/\sqrt2\\ \zeta/\sqrt2&6F_2\end{pmatrix},\qquad H_1=\frac{\zeta}{2},\qquad H_0=\begin{pmatrix}\zeta&\sqrt2\,\zeta\\ \sqrt2\,\zeta&15F_2\end{pmatrix}.$$

The signs of the off-diagonal elements depend on the phases of the states and do not affect the energies.

### 2. The four atoms

Let $E_J$ denote the lowest energy for each $J$. A symmetric $2\times2$ matrix has the mean of its diagonal elements, plus or minus a square root, as eigenvalues:

$$E_0=\frac{15F_2+\zeta}{2}-\sqrt{\left(\frac{15F_2-\zeta}{2}\right)^2+2\zeta^2},$$

$$E_2=\frac{6F_2-\zeta/2}{2}-\sqrt{\left(\frac{6F_2+\zeta/2}{2}\right)^2+\frac{\zeta^2}{2}}.$$

The plus signs give $^1S_0$ and $^1D_2$. For tellurium, in cm$^{-1}$,

$$E_0=13637.6-11144.0=2493.6,\quad E_1=2143.9,\quad E_2=3525.6-6429.2=-2903.6 .$$

Subtracting $E_2$ puts $^3P_1$ at 5048 and $^3P_0$ at 5397. All four atoms, relative to $^3P_2$ and in cm$^{-1}$, are:

| Atom | $^3P_1$ | $^3P_0$ | $^1D_2$ | $^1S_0$ |
|---|---:|---:|---:|---:|
| O | 196 | 292 | 17005 | 42364 |
| S | 462 | 674 | 11410 | 28164 |
| Se | 2208 | 2883 | 11763 | 27513 |
| Te | 5048 | 5397 | 12858 | 27685 |

These are model values, not spectra. The measured $^3P_1$ levels of O, S and Se lie near 158, 396 and 1989 cm$^{-1}$, so the computed ones are 11 to 24 per cent too high. With these parameters $^3P_0$ is above $^3P_1$ in every atom, including tellurium, contrary to the given levels. The gap in tellurium is nevertheless 350 cm$^{-1}$, far less than the value $\zeta/2=2144$ cm$^{-1}$ expected without mixing of terms.

### 3. The condition and its cause

The energies for $J=0$ are the zeros of

$$f(E)=(\zeta-E)(15F_2-E)-2\zeta^2 .$$

At the energy of $^3P_1$,

$$f(\zeta/2)=\frac{\zeta}{2}\left(15F_2-\frac{\zeta}{2}\right)-2\zeta^2=\frac{15}{2}\zeta F_2-\frac94\zeta^2=\frac94\,\zeta\left(\frac{10}{3}F_2-\zeta\right).$$

The parabola $f$ opens upwards. Its upper zero exceeds both diagonal elements of $H_0$, hence also $\zeta/2$. If $f(\zeta/2)>0$, then $\zeta/2$ lies below both zeros and $^3P_1$ is below $^3P_0$. If $f(\zeta/2)<0$, it lies between them and the order is reversed. Within this model, therefore,

$$E(^3P_0)<E(^3P_1)\quad\Longleftrightarrow\quad \frac{\zeta}{F_2}>\frac{10}{3}.$$

The cause is visible in the matrices. Without coupling between terms, $^3P_0$ at $\zeta$ is above $^3P_1$ at $\zeta/2$. The coupling $\sqrt2\,\zeta$ to $^1S_0$ pushes $^3P_0$ down, while $^3P_1$ has no partner with $J=1$ and stays in place. For $\zeta\ll F_2$ the push is $2\zeta^2/(15F_2)$ to leading order. At fixed $F_2$, from weak coupling up to the crossing, the push grows nearly quadratically with $\zeta$, the gap $\zeta/2$ only linearly. The coupling of $^3P_2$ to $^1D_2$ lowers the ground level and widens both intervals by the same amount, so it cannot change the order of the other two levels.

The admixture follows from the first row of the eigenvalue equation, $(\zeta-E_0)a+\sqrt2\,\zeta b=0$, with $a$ and $b$ the amplitudes of $^3P$ and $^1S$:

$$\frac{b^2}{a^2}=\frac{(\zeta-E_0)^2}{2\zeta^2}.$$

At the crossing $E_0=\zeta/2$, so $b^2/a^2=1/8$ and the $^1S$ weight is $1/9$. The label $^3P_0$ still names the dominant term there.

From O to Te the computed $\zeta$ grows by a factor of 22 and $F_2$ falls by a factor of 1.8. Both changes raise the ratio, from 0.07 through 0.24 and 1.17 to 2.80.

### 4. Tellurium from its levels

Let $a=4750$ cm$^{-1}$ be the height of $^3P_1$ above $^3P_2$, and $d=4750-4710=40$ cm$^{-1}$ the distance from $^3P_0$ up to $^3P_1$. Then

$$E_1=\frac{\zeta}{2},\qquad E_0=\frac{\zeta}{2}-d,\qquad E_2=\frac{\zeta}{2}-a .$$

Inserting $E_0$ into $f(E_0)=0$ gives $(\zeta/2+d)(15F_2-\zeta/2+d)=2\zeta^2$, or

$$15F_2=\frac{2\zeta^2}{\zeta/2+d}+\frac{\zeta}{2}-d .$$

The secular equation for $J=2$, $(-\zeta/2-E_2)(6F_2-E_2)=\zeta^2/2$, becomes

$$(a-\zeta)\left(6F_2-\frac{\zeta}{2}+a\right)=\frac{\zeta^2}{2}.$$

With $F_2$ from the first equation, the second contains one unknown. Solving it numerically gives $\zeta=3949.5$ and $F_2=1161.3$ cm$^{-1}$. Substitution confirms this: the left side is $800.5\times9742.9=7.799\times10^6$ cm$^{-2}$, and so is $\zeta^2/2$.

The ratio is $\zeta/F_2=3.40$, just above $10/3$. Changing each given level by up to 5 cm$^{-1}$ moves it between 3.38 and 3.42. That it exceeds $10/3$ restates the observed order. The balance behind it, in cm$^{-1}$, is

$$E_0-E_1=\underbrace{1974.7}_{\zeta/2}-\underbrace{2014.7}_{\text{push by }^1S_0}=-40.0 .$$

Two large contributions nearly cancel, and the remaining reversal is 40 cm$^{-1}$, or $7.9\times10^{-22}$ J. The $^1S$ weight in $^3P_0$ is 11.5 per cent.

The two upper levels were not used and are predictions. The sum of the eigenvalues equals the trace, so in cm$^{-1}$

$$E(^1D_2)-E_2=6F_2-\frac{\zeta}{2}-2E_2=6967.6-1974.7+5550.6\approx10540,$$

$$E(^1S_0)-E_2=15F_2+\zeta-E_0-E_2=17419.1+3949.5-1934.7+2775.3\approx22210 .$$

The same changes of the data move these by about 25 and 65 cm$^{-1}$. That is the effect of rounding, not the error of the model. The measured levels lie near 10560 and 23200 cm$^{-1}$. The prediction for $^1D_2$ is close, but $^1S_0$ is about 1000 cm$^{-1}$ too low. A single $F_2$ cannot fit all four levels: a fit to $^3P_1$ and $^1S_0$ gives $\zeta/F_2\approx3.2$, below $10/3$.

### 5. Computed and fitted parameters

At the computed $\zeta$ of tellurium, the crossing requires $F_2$ to be multiplied by $3\zeta/(10F_2)=0.84$. The fit gives a smaller factor, $1161.3/1532.5=0.76$. The model leaves out mixing with other configurations and uses one radial function for $p_{1/2}$ and $p_{3/2}$. Separate radial functions lower the computed gap of 350 cm$^{-1}$ by roughly 15 to 45 cm$^{-1}$, depending on how the one-electron splitting is fixed. The parameters also depend on the density functional: adding local-density correlation raises $\zeta$ by about 120 and $F_2$ by about 30 cm$^{-1}$, and the ratio by only about 0.02. Neither change reverses the order, and the present calculation does not show what accounts for the rest.

Applying this factor, 0.7578 before rounding, to all four atoms is an empirical estimate. It gives, relative to $^3P_2$ and in cm$^{-1}$:

| Atom | $\zeta/F_2$ | $^3P_1$ | $^3P_0$ |
|---|---:|---:|---:|
| O | 0.09 | 197 | 292 |
| S | 0.32 | 465 | 672 |
| Se | 1.55 | 2256 | 2816 |
| Te | 3.69 | 5204 | 4977 |

Now tellurium alone is reversed. Its gap of 228 cm$^{-1}$ is too large compared with the given 40, because the computed $\zeta$ is about 9 per cent above the fitted one. So close to the crossing, the order depends on modest errors in either parameter. In O, S and Se it does not: even in selenium the ratio would have to more than double.

## Variation 1: two electrons instead of four

*Can the same reversal occur in $p^2$?*

For two electrons the sign of $\zeta$ is restored. The $^3P$ diagonal energies are $\zeta/2$, $-\zeta/2$ and $-\zeta$ for $J=2,1,0$. The lower $J=0$ root is below $-\zeta$, hence below $^3P_1$ for every ratio. The repulsion by $^1S_0$ now widens the gap.

For $J=2$, insert $E=-\zeta/2$ into the secular polynomial:

$$\left(\frac{\zeta}{2}+\frac{\zeta}{2}\right)\left(6F_2+\frac{\zeta}{2}\right)-\frac{\zeta^2}{2}=6\zeta F_2>0 .$$

Since the upper root exceeds $\zeta/2$, the energy $-\zeta/2$ lies below both roots. Thus $^3P_0<{}^3P_1<{}^3P_2$ for all positive $\zeta$ and $F_2$, and no reversal occurs in this model.

## Variation 2: very strong spin-orbit coupling

*Where do the $p^4$ levels go when $F_2\ll\zeta$?*

At $F_2=0$ each $p_{1/2}$ electron contributes $-\zeta$ and each $p_{3/2}$ electron $\zeta/2$:

- $p_{1/2}^2p_{3/2}^2$ has energy $-\zeta$ and $J=0,2$;
- $p_{1/2}p_{3/2}^3$ has energy $\zeta/2$ and $J=1,2$;
- $p_{3/2}^4$ has energy $2\zeta$ and $J=0$.

The lowest $J=0$ level joins the ground group, whereas $J=1$ requires promoting an electron to $p_{3/2}$. This is why $^3P_0$ must pass below $^3P_1$ somewhere between weak and strong coupling.

A small $F_2$ splits the ground group. At $E_0=-\zeta$, the amplitude formula gives $b^2/a^2=2$, a $^1S$ weight of $2/3$. For $J=2$, the first row $(\zeta/2)a+(\zeta/\sqrt2)b=0$ gives $b^2/a^2=1/2$, a $^1D$ weight of $1/3$. To first order in $F_2$,

$$E_0=-\zeta+\tfrac23\cdot15F_2=-\zeta+10F_2,\qquad E_2=-\zeta+\tfrac13\cdot6F_2=-\zeta+2F_2 .$$

The ground level still has $J=2$. The $J=0$ level above it is now mostly $^1S$, so the name $^3P_0$ has lost its meaning. The numerical output below lists the levels in this limit and the data for all four atoms.

## Table of computed values

```
crossing ratio zeta/F2 from 15 states: 3.333333
1S weight in lower J=0 state at crossing: 0.11111
jj limit, F2=0, zeta=1: 3P2 3P1 3P0 1D2 1S0 = -1.00 0.50 -1.00 0.50 2.00
Te from the two given intervals (cm^-1):
  given 3P1 4750, given 3P0 4710
  zeta = 3949.5, F2 = 1161.3
  zeta/F2 = 3.4010 (no unit)
  6 F2 = 6967.6, 15 F2 = 17419.1
  J=2 off-diagonal = 2792.7
  J=0 off-diagonal = 5585.4
  roots from 3P term: 3P2 -2775.3 3P1 1974.7 3P0 1934.7
  roots from 3P term: 1D2 7768.1 1S0 19433.8
  predicted above 3P2: 1D2 10543, 1S0 22209
  3P0 pushed down by 1S0: 2014.7
  first-order gap 3P0-3P1 = zeta/2: 1974.7
  3P0-3P1 without 3P-1S coupling: 1974.7
  3P0-3P1 without 3P-1D coupling: -40.0
  1S weight in 3P0: 0.1151 (no unit)
  gap 3P1-3P0: 40.0 cm^-1 = 7.946e-22 J
Te, data changed by up to 5 cm^-1 each:
  zeta/F2 from 3.384 to 3.418 (no unit)
  1D2 from 10519 to 10568 cm^-1
  1S0 from 22146 to 22272 cm^-1
Computed parameters: zeta, F2 (cm^-1), zeta/F2, F2 factor to cross
  O     195.3   2817.6   0.0693   0.0208
  S     453.1   1860.9   0.2435   0.0731
  Se   2029.8   1732.1   1.1719   0.3516
  Te   4287.7   1532.5   2.7979   0.8394
O: zeta from average of (1/r)dV/dr: 194.9 cm^-1
F2 factor taken from Te: 0.7578 (no unit)
Levels above 3P2, bare F2 (cm^-1): 3P1, 3P0, 1D2, 1S0
  O      196.4     292.2   17005.2   42363.9
  S      462.1     673.8   11409.8   28163.6
  Se    2207.6    2883.3   11763.0   27513.0
  Te    5047.5    5397.2   12858.4   27685.2
Levels above 3P2, reduced F2 (cm^-1): 3P1, 3P0, 1D2, 1S0
  O      196.8     292.0   12910.8   32127.1
  S      464.9     671.7    8710.8   21409.7
  Se    2255.8    2815.8    9341.9   21383.3
  Te    5204.4    4976.5   10944.8   22851.3
Reduced F2: zeta/F2 = O 0.0915, S 0.3213, Se 1.5465, Te 3.6923
```
